\section*{Areal density of valley-splitting zeros for a Gaussian dot in alloy disorder}

\section{What the map must resolve}

Before simulating an electron shuttle in a Si/SiGe quantum well, one must choose the width and mesh of the valley-splitting map, and decide whether a mean splitting is enough to characterize the channel. If the inter-valley coupling comes from alloy disorder, the mean is not enough. The splitting vanishes at isolated dot positions, whose mean number per area is
\begin{equation}
\rho=\frac{1}{2\pi l^2}
\label{eq:main}
\end{equation}
for a dot density proportional to $\exp(-r^2/l^2)$. Stronger disorder raises the typical splitting without changing $\rho$. The mesh must therefore resolve lengths well below $l$, and the map must be wide enough to show possible detours.

Equation~\eqref{eq:main} is an ensemble mean. It holds for a dot of fixed shape, disorder uncorrelated over the dot size, and no deterministic coupling. It does not say that the zeros form a lattice or are independently placed.

\section{Model and conventions}

Let $\mathbf R$ be the dot centre and $\mathbf r$ a position in the well plane. The normalized lateral density is
\begin{equation}
n(\mathbf r)=\frac{e^{-r^2/l^2}}{\pi l^2},\qquad \int n\,d^2r=1 .
\end{equation}
For a harmonic dot with lateral mass $m_t$ and orbital energy $\hbar\omega$, the ground state is proportional to $\exp(-r^2/2l^2)$ with $l^2=\hbar/(m_t\omega)$; squaring it gives the density above.

In the basis of the two low valleys, with a common energy removed,
\begin{equation}
H=\begin{pmatrix}0&\Delta\\ \Delta^*&0\end{pmatrix},\qquad E_v=2|\Delta| ,
\end{equation}
because $H$ has eigenvalues $\pm|\Delta|$. A zero of $E_v$ thus requires both $\operatorname{Re}\Delta=0$ and $\operatorname{Im}\Delta=0$: two conditions on two coordinates, hence points. A straight path has one coordinate, so a path chosen without regard to the disorder meets no zero, with probability one. It can still pass very close to one.

The moved dot samples a random field $w$:
\begin{equation}
\Delta(\mathbf R)=\int n(\mathbf r-\mathbf R)\,w(\mathbf r)\,d^2r ,
\label{eq:delta}
\end{equation}
where $w$ is Gaussian with zero mean and
\begin{equation}
\langle w^*(\mathbf r)w(\mathbf r')\rangle=S\,\delta(\mathbf r-\mathbf r'),\qquad
\langle w(\mathbf r)w(\mathbf r')\rangle=0 .
\end{equation}
The second relation defines circularity: the statistics do not change when $w$ is multiplied by a fixed phase.

\subsection{Where the random coupling comes from}

Let the three-dimensional density be $\phi^2(z)\,n(\mathbf r-\mathbf R)$, with $\phi$ the normalized vertical envelope. Each lattice site $j$ has volume $\Omega=a^3/8$ and holds Ge ($\xi_j=1$) with probability $x_j$, or Si ($\xi_j=0$). In a contact model with band shift $E_{\rm Ge}$ per unit Ge fraction,
\begin{equation}
\Delta=E_{\rm Ge}\Omega\sum_j\xi_j\,\phi^2(z_j)\,
n(\mathbf r_j-\mathbf R)\,e^{-2ik_0z_j},
\end{equation}
where $\pm k_0$ are the valley wavenumbers. Using the same $E_{\rm Ge}$ within and between valleys is a model assumption; it sets the size of $\Delta$ but drops out of $\rho$.

Replacing $\xi_j$ by $x_j$ gives the deterministic part $\Delta_0$. The remainder has variance $\sigma^2=\langle|\Delta-\Delta_0|^2\rangle$. Occupations are independent, so cross terms vanish, and each site contributes $\langle(\xi_j-x_j)^2\rangle=x_j(1-x_j)$. The phase has modulus one. Replacing $\Omega\sum_j$ by an integral gives
\begin{align}
\sigma^2&=E_{\rm Ge}^2\Omega
\int x(1-x)\phi^4\,dz\int n^2\,d^2r\notag\\
&=\frac{E_{\rm Ge}^2\Omega}{2\pi l^2}\int x(1-x)\phi^4\,dz ,
\label{eq:sigma}
\end{align}
since $\int n^2d^2r=(\pi l^2)^{-2}(\pi l^2/2)=1/(2\pi l^2)$. Many sites contribute, which makes the sum nearly Gaussian.

\section{Derivation of the density}

\subsection{Covariance}

From Eq.~\eqref{eq:delta}, the delta function removes one integral:
\begin{equation}
C(\mathbf R-\mathbf R')=\langle\Delta^*(\mathbf R)\Delta(\mathbf R')\rangle
=S\int n(\mathbf r-\mathbf R)n(\mathbf r-\mathbf R')\,d^2r .
\end{equation}
With $\mathbf c=(\mathbf R+\mathbf R')/2$ and $\mathbf s=\mathbf R-\mathbf R'$, completing the square gives
\begin{equation}
|\mathbf r-\mathbf R|^2+|\mathbf r-\mathbf R'|^2
=2|\mathbf r-\mathbf c|^2+\tfrac12s^2 .
\end{equation}
The integral over $\mathbf r$ is $\pi l^2/2$, so
\begin{equation}
C(\mathbf s)=\frac{S}{\pi^2l^4}\,\frac{\pi l^2}{2}\,e^{-s^2/2l^2}
=\sigma^2e^{-s^2/2l^2},\qquad \sigma^2=\frac{S}{2\pi l^2}.
\label{eq:cov}
\end{equation}
The factor 2 in the exponent comes from the overlap of two displaced densities. It is the source of the 2 in Eq.~\eqref{eq:main}.

\subsection{Values and gradients}

Write $\Delta=X+iY$, and let primes denote values at $\mathbf R'$. Then
\begin{align}
C&=\langle XX'\rangle+\langle YY'\rangle
+i\big(\langle XY'\rangle-\langle YX'\rangle\big),\\
0=\langle\Delta\Delta'\rangle&=\langle XX'\rangle-\langle YY'\rangle
+i\big(\langle XY'\rangle+\langle YX'\rangle\big).
\end{align}
Since $C$ is real, $\langle XX'\rangle=\langle YY'\rangle=C/2$ and the cross-correlations vanish. Thus $X$ and $Y$ are independent Gaussian fields, each with variance $\sigma^2/2$.

Differentiating with respect to $\mathbf R$ and $\mathbf R'$ brings one minus sign, because $\mathbf s$ contains $-\mathbf R'$:
\begin{equation}
\langle\partial_iX\,\partial_jX\rangle
=-\tfrac12\,\partial_i\partial_jC\big|_{0}
=\frac{\sigma^2}{2l^2}\delta_{ij}\equiv g^2\delta_{ij}.
\end{equation}
The same holds for $Y$. Also $\langle X\partial_iX\rangle=\tfrac12\partial_iC|_0=0$. For jointly Gaussian variables zero covariance means independence, so at any one point the gradients are independent of the values.

\subsection{Counting by change of variables}

Near a zero the map $(R_x,R_y)\mapsto(X,Y)$ has Jacobian
\begin{equation}
J=\partial_xX\,\partial_yY-\partial_yX\,\partial_xY .
\end{equation}
Having $J=0$ at a zero would be a third condition on two coordinates, which has probability zero here. Each zero is therefore simple, and $\delta(X)\delta(Y)|J|$ integrates to one over its neighbourhood. Averaging, and using the independence of values and gradients,
\begin{equation}
\rho=\langle\delta(X)\delta(Y)|J|\rangle=p(0,0)\,\langle|J|\rangle .
\end{equation}
Each component has density $1/\sqrt{2\pi(\sigma^2/2)}=1/\sqrt{\pi\sigma^2}$ at zero, so $p(0,0)=1/(\pi\sigma^2)$.

Now hold $\nabla X$ fixed. Then $J$ is a linear combination of the two components of $\nabla Y$, hence Gaussian with mean zero and variance $g^2|\nabla X|^2$. A Gaussian of standard deviation $b$ has mean modulus $b\sqrt{2/\pi}$. The length $q=|\nabla X|$ has density $(q/g^2)e^{-q^2/2g^2}$, with mean $g\sqrt{\pi/2}$. Therefore
\begin{equation}
\langle|J|\rangle=\sqrt{\frac2\pi}\,g\,\langle|\nabla X|\rangle
=\sqrt{\frac2\pi}\,g\cdot g\sqrt{\frac\pi2}=g^2 ,
\end{equation}
and
\begin{equation}
\rho=\frac1{\pi\sigma^2}\,\frac{\sigma^2}{2l^2}=\frac1{2\pi l^2}.
\end{equation}
The disorder strength cancels: larger $\sigma$ makes a value near zero less likely, but steepens the field by the compensating factor.

\section{Departures from the ideal case}

\subsection{Deterministic coupling}

Let $\Delta_0$ be constant over the map. Gradients are unchanged, but a zero now needs the random part to equal $-\Delta_0$. Its probability density there is $(\pi\sigma^2)^{-1}\exp(-|\Delta_0|^2/\sigma^2)$, so
\begin{equation}
\rho_0=\frac{1}{2\pi l^2}\exp\!\left(-\frac{|\Delta_0|^2}{\sigma^2}\right).
\label{eq:offset}
\end{equation}
Zeros become rare when $|\Delta_0|$ exceeds $\sigma$ by a few times, but they do not stop at a threshold. If $\Delta_0$ varies in the plane, as it can over interface steps, its gradient enters $J$ and Eq.~\eqref{eq:offset} no longer applies as written.

\subsection{Shape, clustering and circularity}

For a density proportional to $\exp(-x^2/l_x^2-y^2/l_y^2)$, the coordinates $x/l_x$ and $y/l_y$ restore the circular problem. An area element shrinks by $l_xl_y$, hence $\rho=1/(2\pi l_xl_y)$.

If the coupling $w$ has correlation proportional to $\exp(-r^2/2\xi^2)$, the covariance of $\Delta$ is the convolution of this Gaussian with Eq.~\eqref{eq:cov}. Variances add under convolution, so $l^2$ becomes $l^2+\xi^2$ and
\begin{equation}
\rho=\frac{1}{2\pi(l^2+\xi^2)} .
\end{equation}

Circularity is sufficient but not necessary. Suppose $(X,Y)$ is an invertible real linear combination of two independent fields with equal covariance. An invertible matrix sends only the zero vector to zero, so the zeros stay in place and $\rho$ is unchanged, provided $\Delta_0=0$. If the matrix is singular, $X$ and $Y$ are proportional, one condition is lost, and the zeros become curves.

\subsection{Low splitting and passage near a zero}

For $\Delta_0=0$, $|\Delta|^2$ is exponentially distributed with mean $\sigma^2$. The mean splitting is $\sqrt\pi\,\sigma$, and the area fraction with $E_v<E$ is
\begin{equation}
f(E)=1-\exp\!\left(-\frac{E^2}{4\sigma^2}\right).
\label{eq:fraction}
\end{equation}
For small $E$ this can be recovered from the zeros. Around each one $\Delta$ is linear in displacement, and $|\Delta|<E/2$ is an ellipse of area $\pi E^2/(4|J|)$. Weighting by the density of zeros cancels $|J|$:
\begin{equation}
f\simeq p(0,0)\left\langle|J|\,\frac{\pi E^2}{4|J|}\right\rangle
=\frac{E^2}{4\sigma^2}.
\end{equation}
Dividing by $\rho$ gives the mean low-splitting area per zero. A circle of that area has radius
\begin{equation}
r_E=\frac{lE}{\sqrt2\,\sigma}\qquad(E\ll\sigma),
\label{eq:radius}
\end{equation}
which sets the typical scale of these regions. Each is an ellipse, usually narrower than $2r_E$ in one direction, so the mesh spacing must be well below $r_E$ if the region below $E$ matters. Stronger disorder shrinks these regions but leaves the number of zeros unchanged.

A straight path of length $L$, chosen independently of the disorder, has on average
\begin{equation}
N_d=2dL\rho
\label{eq:path}
\end{equation}
zeros within distance $d$, neglecting the strip ends for $L\gg d$.

\section{Counting zeros on a mesh}

A small value of $|\Delta|$ at a mesh point does not prove that a zero is near, since $|\Delta|$ can have a nonzero minimum. The phase is a better indicator. Take the four phase differences around a cell, reduce each to $[-\pi,\pi]$, and add them in order. A sum of $\pm2\pi$ marks a zero in the cell or, if the field curves appreciably across it, in a neighbouring cell; a cell holding two zeros of opposite winding is missed.

This count was applied to six periodic squares of side $128l$ with mesh $l/8$. Equation~\eqref{eq:main} predicts $6\times128^2/(2\pi)\simeq15\,646$ zeros; 15\,614 were found. An added constant $|\Delta_0|=0.7\sigma$ reduced the count to 0.591 of its value, against 0.613 from Eq.~\eqref{eq:offset}. This 4\% shortfall is consistent with sampling scatter: the ratio spreads by about 0.01 between sets of six squares, and sixteen squares give $0.614\pm0.006$. For an elliptical dot with $l_y=2l_x$, and for correlated disorder with $\xi=0.75l$, the ratios of counted to predicted density were 0.971 and 0.986.

\section{A Si/SiGe shuttle}

\subsection{Density and splitting}

Take $\hbar\omega=2.0$~meV and $m_t=0.19m_e$. Then
\begin{equation}
l=\sqrt{\frac{\hbar^2}{m_t\hbar\omega}}=14.16\ \text{nm},\qquad
\rho=\frac{1}{2\pi(14.16\ \text{nm})^2}=7.94\times10^{-4}\ \text{nm}^{-2},
\end{equation}
or 794~$\mu$m$^{-2}$. The length $\rho^{-1/2}$ is 35.5~nm.

The well is 10~nm wide with 5\% Ge, between barriers with 35\% Ge, in a vertical field of 0.05~MV/cm. The interfaces are sigmoidal with length parameter 0.25~nm, and $E_{\rm Ge}=0.5$~eV. Solving the vertical Schr\"odinger equation on the atomic layers gives $\phi$. The effective number of sites, the inverse sum of squared site probabilities, is $N=3.11\times10^5$. If all of them had the well composition, Eq.~\eqref{eq:sigma} would give
\begin{equation}
\sigma\simeq0.5\ \text{eV}\sqrt{\frac{0.05\times0.95}{3.11\times10^5}}
\simeq195\ \mu\text{eV}.
\end{equation}
The full composition profile gives 197~$\mu$eV, the small excess coming from the Ge-richer interfaces and barriers. The mean splitting is $\sqrt\pi\,\sigma\simeq350~\mu$eV.

Placing Ge atoms individually, layer by layer, tests the step from atoms to a Gaussian field. Five such samples gave $\sigma=202~\mu$eV and 588 zeros, or 761~$\mu$m$^{-2}$. The density is 4\% below Eq.~\eqref{eq:main}, inside the 16\% tolerance set for this small sample.

\subsection{Consequences for the path}

For a 10~$\mu$m path and a reach of 5~nm, Eq.~\eqref{eq:path} gives
\begin{equation}
N_d=2(5\ \text{nm})(10^4\ \text{nm})(7.94\times10^{-4}\ \text{nm}^{-2})
\simeq79 ,
\end{equation}
about one zero within reach per 126~nm. Not each of these makes the splitting on the path small. The path crosses downward through a level $E$ at the rate $(E/\sigma^2)\,e^{-E^2/4\sigma^2}\,g/\sqrt{2\pi}$, the density of $|\Delta|$ at $E/2$ times the mean downward slope, with $g=\sigma/(\sqrt2\,l)$. For $E=57.9~\mu$eV, the Zeeman energy used below, this gives about 57 dips in 10~$\mu$m. A mean splitting of 350~$\mu$eV therefore does not protect a long straight path.

In a 0.5~T in-plane field, with $g=2$, the Zeeman energy is 57.9~$\mu$eV. Equation~\eqref{eq:fraction} puts 2.1\% of the area below it, and Eq.~\eqref{eq:radius} gives $r_E\simeq2.9$~nm. A 5~nm mesh could miss many of these regions. On their boundaries the valley and Zeeman splittings are equal, so a coupling that flips both the spin and the valley state mixes the crossing states strongly there.

Suppose instead that a uniform deterministic coupling $|\Delta_0|=2\sigma$ were available, with $l$ and $\sigma$ held fixed. The density would fall by the factor 0.0183, and the expected number near the path from 79 to about 1.5. Reducing it to 0.01 would require
\begin{equation}
\frac{|\Delta_0|}{\sigma}=\sqrt{\ln\frac{79.4}{0.01}}\simeq3.0 .
\end{equation}

\subsection{Effects left out of the ideal law}

Disorder also mixes excited orbitals into the ground state of the dot. Let $V_n$ and $D_n$ be the intra- and inter-valley matrix elements between the ground orbital and the two first excited orbitals. Second-order perturbation theory allows an intermediate state in either valley, so
\begin{equation}
\Delta_{\rm eff}=\Delta-\frac{2}{\hbar\omega}\sum_{n=x,y}V_nD_n .
\end{equation}
Without a magnetic field, time reversal exchanges the valleys and makes their diagonal shifts equal. The splitting remains $2|\Delta_{\rm eff}|$ and its zeros remain points. 
The first-shell term has a simple meaning. The first excited orbitals are the ground orbital times $\sqrt2\,x/l$ or $\sqrt2\,y/l$, measured from the dot centre, and $\partial n(\mathbf r-\mathbf R)/\partial R_x=2(x-R_x)\,n/l^2$. Hence $D_n=(l/\sqrt2)\,\partial_n\Delta$ and $V_n=(l/\sqrt2)\,\partial_nU$, where $U(\mathbf R)$ is the intra-valley disorder energy of the rigid dot, and
\begin{equation}
\Delta_{\rm eff}=\Delta-\frac{l^2}{\hbar\omega}\nabla U\cdot\nabla\Delta
\simeq\Delta\!\left(\mathbf R-\frac{l^2}{\hbar\omega}\nabla U\right).
\end{equation}
To first order in $\sigma/\hbar\omega$, mixing with the first shell thus displaces the dot. A smooth one-to-one displacement moves the zeros but does not change their number.

With $\sigma/\hbar\omega=0.099$, counting the zeros of the truncated expression in three simulated squares gave 2.4\% more than for the rigid dot; the ensemble mean for this expression is close to $2(\sigma/\hbar\omega)^2\simeq1.9\%$. In these simulations $U$ was drawn independently of $\Delta$, so reversing its sign leaves the statistics unchanged, and this change is of second order in $\sigma/\hbar\omega$, the same order as the terms dropped from the expansion. It is therefore not a prediction of a higher density. Changes in the shape of the dot come from higher shells, which enter $\Delta_{\rm eff}$ at the same order in $\sigma/\hbar\omega$, with an rms size about three quarters of the first-shell term, but are omitted here. At this disorder strength the local splitting of the rigid dot is in error by about $0.27\sigma$ rms, and by about $0.16\sigma$ with the first shell included, so the positions of individual zeros are less reliable than their mean density.

The other corrections are as follows.
\begin{itemize}
\item The smooth interfaces give $|\Delta_0|\simeq2\times10^{-3}~\mu$eV, negligible beside $\sigma$. This value belongs to the assumed profile and to $k_0=0.85\,(2\pi/a)$, and depends exponentially on both: it becomes about 0.5~$\mu$eV for a length parameter of 0.15~nm and about 50~$\mu$eV for 0.05~nm.
\item The non-circular part of the variance is $4\times10^{-4}$ of $\sigma^2$.
\item A Gaussian lateral correlation of $w$ with $\xi=1$~nm would lower $\rho$ by 0.5\%. Clustering of Ge atoms over that range need not give $w$ such a correlation, because the valley phase varies rapidly along $z$.
\item At 1~K the population of the first excited shell, relative to the ground orbital, is about $2\times10^{-10}$.
\item The first vertical excitation lies 17.9~meV up, far above $\sigma$.
\item The barrier stands 128~meV above the level. For a thick barrier in the same field the WKB tunnelling exponent is about 60, so escape is negligible.
\end{itemize}

\subsection{Relation to real devices}

An orbital energy of a few meV and a well near 10~nm are ordinary for Si/SiGe dots. The 5\% Ge is not: many wells are nominally pure Si, and Ge then enters mainly through the interfaces and barrier tails. That changes $\sigma$, and so the mean splitting and the low-splitting area, but not $\rho$ while disorder dominates. Measured splittings range roughly from tens to a few hundred $\mu$eV, so the model's 350~$\mu$eV is on the high side.

Real shuttles can also break the assumption of a fixed circular dot, because gate potentials change its shape during transport. If one orbital energy is 1.5 times larger and the other is held fixed, $\rho$ rises by $\sqrt{1.5}=1.22$, to about 970~$\mu$m$^{-2}$. If the shape varies along the path, each position has its own $l_x$ and $l_y$, and the map should be computed with the actual density. A sizeable deterministic coupling can have a much larger effect, through the exponential in Eq.~\eqref{eq:offset}, provided it stays large and its phase turns little across the dot. An atomic step of height $a/4$ in the well turns the phase of $\Delta_0$ by $k_0a/2\simeq0.85\pi$. In a dot centred on a straight step, the contributions from the two sides largely cancel, leaving $\cos(0.425\pi)\simeq0.23$ of $|\Delta_0|$. For $|\Delta_0|=2\sigma$ away from the step, the exponential factor then rises from 0.018 to 0.80. The rapid change of $\Delta_0$ across the step also increases $\langle|J|\rangle$, so the suppression of zeros is lost there: for a rigid dot within $l/4$ of the step the density is nearly twice that of Eq.~\eqref{eq:main}. In the vertical field $F$ the step also shifts the level by about $eFa/4\simeq0.7$~meV and pushes the electron to one side, so the cancellation is deepest at a gate position displaced by about $0.2l$ from the step. The dot shape, $|\Delta_0|/\sigma$ and the arrangement of steps are therefore all needed before the number of zeros near a channel can be estimated. The values used here are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
covariance curvature times l^2, quadrature: 1.0000
mean |J| / s^2, sampled: 1.0005
zeros counted in simulated fields: 15614
density times l^2, simulated: 0.1588
density times l^2, 1/(2 pi): 0.1592
offset |Delta0|/sigma in test: 0.7
density ratio with offset, simulated: 0.591
density ratio with offset, formula: 0.613
density ratio after non-circular mixing: 1.0000
area fraction E_v < sigma, simulated: 0.2222
area fraction E_v < sigma, formula: 0.2212
elliptical dot, simulated/formula: 0.971
correlated disorder, simulated/formula: 0.986
orbital energy: 2.0 meV
lateral mass: 0.19 m_e; vertical: 0.92 m_e
lattice constant: 0.543 nm; k0: 9.836 1/nm
band shift per unit Ge fraction: 0.50 eV
Ge fraction, well: 0.05; barrier: 0.35
well width: 10.0 nm; interface tau: 0.25 nm
vertical field: 0.050 MV/cm
dot length l: 14.16 nm
zero density: 7.937e-04 1/nm^2 = 794 1/um^2
length density^(-1/2): 35.5 nm
sigma, formula: 197.3 ueV
sigma, individual atoms: 202.2 ueV
mean valley splitting: 349.7 ueV
zeros counted with individual atoms: 588
zero density, individual atoms: 761 1/um^2
effective number of lattice sites in dot: 3.11e+05
path length: 10 um; reach: 5 nm
expected zeros within reach of path: 79.4
magnetic field: 0.5 T; Zeeman: 57.9 ueV
area fraction with E_v below Zeeman energy: 2.13 %
deterministic |Delta0|: 1.85e-03 ueV
density loss from Delta0: 8.8e-11
density factor if |Delta0| = 2 sigma: 0.0183
non-circularity |<d^2>|/<|d|^2>: 4.1e-04
density factor for xi = 1 nm: 0.9950
density factor if one orbital energy is x1.5: 1.225
excited orbital population at 1 K: 1.7e-10
barrier above level: 127.8 meV
tunnelling exponent out of well (WKB): 59.8
first vertical excitation: 17.9 meV
disorder/orbital energy ratio: 0.0987
zero-count change from orbital mixing: 2.44 %
\end{verbatim}
